\section*{Classical potential and gate-charge relation of an undoped double-gate channel}

\section{Scaling fixes the form}

A semiconductor film of thickness $t_s$ and permittivity $\varepsilon_s$ lies between two identical gates. The coordinate $x$ runs across the film from its midplane. Let $\psi(x)$ be the potential measured so that the intrinsic level lies at the source Fermi level where $\psi=0$. For electrons with quasi-Fermi potential $V$, Boltzmann statistics give $n=n_i e^{(\psi-V)/v}$, where $v=kT/q$, $q>0$ is the elementary charge and $n_i$ is the intrinsic density. The space charge is $-qn$, so Poisson's equation $\psi''=-\rho/\varepsilon_s$ becomes
\begin{equation}
\psi''=\frac{q n_i}{\varepsilon_s}\,e^{(\psi-V)/v}.
\label{eq:poisson}
\end{equation}
With
\begin{equation}
u=\frac{\psi-V}{v},\qquad L_i=\sqrt{\frac{2\varepsilon_s v}{q n_i}},
\end{equation}
it reads $u''=(2/L_i^2)e^u$. Shrinking all lengths by a factor can be offset by adding a constant to $u$. To use this symmetry, let $U(s)$ be the solution of
\begin{equation}
U''=2e^U,\qquad U(0)=U'(0)=0 .
\label{eq:universal}
\end{equation}
For any $k>0$ put $u(x)=U(kx)+2\ln(kL_i)$. Then $u''=k^2\,2e^{U}$, while $(2/L_i^2)e^u=(2/L_i^2)k^2L_i^2e^U$, which is the same. The centre value $u(0)=2\ln(kL_i)$ takes every real value once as $k$ runs over the positive numbers. Since $u(0)$ and $u'(0)=0$ determine a solution, every even solution has this form.

One universal function and one number $k$ therefore describe every symmetric film. We write $k=2\beta/t_s$ with $\beta$ dimensionless. The surface field is then $v/t_s$ times a function of $\beta$, and the charge per area is $\varepsilon_s v/t_s$ times a function of $\beta$. It remains to find $U$ and to let the gate select $\beta$.

\section{Assumptions and theorem}

Each gate is separated from the film by an insulator of thickness $t_{ox}$, permittivity $\varepsilon_{ox}$ and capacitance per area $C_{ox}=\varepsilon_{ox}/t_{ox}$. We assume the following.
\begin{enumerate}
\item Holes, dopants, and charge in the insulator or at its interfaces are neglected.
\item Electrons are classical and nondegenerate, and $V$ is constant across the film.
\item The channel is long: derivatives along it are negligible in Poisson's equation. $V$ may vary slowly from source to drain, and the result then holds at each position.
\end{enumerate}
Let $\Delta\phi$ be the gate work-function offset in volts, so that the potential at the outer face of each insulator is $V_g-\Delta\phi$. The insulator carries no charge, so its potential is linear. Continuity of displacement gives
\begin{equation}
\varepsilon_s\psi'(\pm t_s/2)=\pm C_{ox}\left[V_g-\Delta\phi-\psi(\pm t_s/2)\right].
\label{eq:bc}
\end{equation}

\begin{theorem}
Put $G=V_g-\Delta\phi-V$ and $r=\varepsilon_s t_{ox}/(\varepsilon_{ox}t_s)$. For every real $G$, equations \eqref{eq:poisson} and \eqref{eq:bc} have one solution,
\begin{equation}
\psi(x)=V-2v\ln\!\left[\frac{t_s}{2\beta}\sqrt{\frac{q n_i}{2\varepsilon_s v}}\,
\cos\frac{2\beta x}{t_s}\right],
\label{eq:psi}
\end{equation}
where $\beta$ is the unique root in $(0,\pi/2)$ of
\begin{equation}
\frac{G}{2v}=\ln\frac{2L_i}{t_s}+\ln\beta-\ln\cos\beta+2r\beta\tan\beta .
\label{eq:implicit}
\end{equation}
The magnitude of the electron charge per area, for the whole film, is
\begin{equation}
Q=\frac{8\varepsilon_s v}{t_s}\,\beta\tan\beta .
\label{eq:Q}
\end{equation}
\end{theorem}

\section{Proof}

\begin{lemma}
Equations \eqref{eq:poisson} and \eqref{eq:bc} have at most one solution, and it is even in $x$.
\end{lemma}
\begin{proof}
Let $d=\psi_1-\psi_2$ be the difference of two solutions with densities $n_1,n_2$. Multiply $\varepsilon_s d''=q(n_1-n_2)$ by $d$ and integrate by parts. Subtracting the two boundary conditions gives $\varepsilon_s d'=\mp C_{ox}d$ at $x=\pm t_s/2$, so
\begin{equation}
-C_{ox}\left[d^2(\tfrac{t_s}{2})+d^2(-\tfrac{t_s}{2})\right]
-\varepsilon_s\!\int d'^2dx=q\!\int (n_1-n_2)\,d\,dx .
\end{equation}
The left side is not positive. The right side is not negative, because $n$ increases with $\psi$. Both vanish, so $d=0$. If $\psi(x)$ is a solution, so is $\psi(-x)$, because the gates are identical. The two must coincide.
\end{proof}

\begin{lemma}
The solution of \eqref{eq:universal} is $U(s)=-2\ln\cos s$, for $|s|<\pi/2$.
\end{lemma}
\begin{proof}
Multiplying by $U'$ gives $(U'^2/2)'=(2e^U)'$. The conditions at $s=0$ fix the constant:
\begin{equation}
U'^2=4(e^U-1).
\end{equation}
Let $c=e^{-U/2}$. Then $c'=-U'c/2$, and a second derivative gives
\begin{equation}
c''=-\tfrac12U''c+\tfrac14U'^2c=-e^Uc+(e^U-1)c=-c .
\end{equation}
With $c(0)=1$ and $c'(0)=0$ this linear equation has the solution $c=\cos s$. Hence $U=-2\ln\cos s$, which diverges at $|s|=\pi/2$.
\end{proof}

\begin{proof}[Proof of the theorem]
By the first lemma we need to consider even solutions alone. By scaling and the second lemma they are
\begin{equation}
\psi=V+2v\ln(kL_i)-2v\ln\cos kx,\qquad k=2\beta/t_s .
\end{equation}
Combining the logarithms gives \eqref{eq:psi}. The potential is finite up to the surface, where $kx=\beta$, if and only if $\beta<\pi/2$.

Differentiation gives $\psi'=2vk\tan kx$, so at the right surface
\begin{equation}
\psi'(t_s/2)=\frac{4v}{t_s}\beta\tan\beta .
\end{equation}
Integrating Poisson's equation over the film gives $Q=q\int n\,dx=\varepsilon_s[\psi'(t_s/2)-\psi'(-t_s/2)]=2\varepsilon_s\psi'(t_s/2)$, since $\psi'$ is odd. This is \eqref{eq:Q}.

With surface potential $\psi_s$, \eqref{eq:bc} becomes $V_g-\Delta\phi-\psi_s=Q/(2C_{ox})$. The factor two appears because each gate images half the charge. Now
\begin{align}
\psi_s-V&=2v\left[\ln\frac{2L_i}{t_s}+\ln\beta-\ln\cos\beta\right],\\
\frac{Q}{2C_{ox}}&=\frac{4\varepsilon_s v\,t_{ox}}{\varepsilon_{ox}t_s}\beta\tan\beta
=2v\,(2r\beta\tan\beta).
\end{align}
Adding these and dividing by $2v$ gives \eqref{eq:implicit}. The derivative of its right side,
\begin{equation}
\frac1\beta+\tan\beta+2r\left(\tan\beta+\frac{\beta}{\cos^2\beta}\right),
\end{equation}
is positive on $(0,\pi/2)$. The right side tends to $-\infty$ at the lower end and to $+\infty$ at the upper end, so there is one root for each $G$.
\end{proof}

\section{Charge form and its two limits}

The density is $n=n_ik^2L_i^2/\cos^2kx$. Its centre and surface values are
\begin{equation}
n_0=\frac{8\varepsilon_s v\beta^2}{q t_s^2},\qquad
n_s=\frac{n_0}{\cos^2\beta}=n_0+n_0\tan^2\beta=n_0+\frac{Q^2}{8\varepsilon_s kT}.
\label{eq:ns}
\end{equation}
The last step uses \eqref{eq:Q} and $kT=qv$. Since $\psi_s-V=v\ln(n_s/n_i)$,
\begin{equation}
G=\frac{Q}{2C_{ox}}+v\ln\frac{n_s}{n_i}.
\label{eq:chargeform}
\end{equation}
The first term is the insulator drop and the second is the potential needed to populate the surface.

\paragraph{Weak charge.} Let $g=\beta\tan\beta=Qt_s/(8\varepsilon_s v)\ll1$. From $g=\beta^2+\beta^4/3+\dots$ we get $\beta^2=g-g^2/3+\dots$, hence $2\ln\beta=\ln g-g/3+O(g^2)$. Also $-2\ln\cos\beta=\beta^2+O(\beta^4)=g+O(g^2)$. Twice \eqref{eq:implicit} is therefore
\begin{equation}
\frac Gv=\ln\frac{4L_i^2g}{t_s^2}+\frac23g+4rg+O(g^2).
\end{equation}
Restoring $Q$, with $4L_i^2g/t_s^2=Q/(qn_it_s)$, gives
\begin{equation}
G\simeq v\ln\frac{Q}{q n_i t_s}+\frac{Q}{2C_{ox}}+\frac{Qt_s}{12\varepsilon_s}.
\label{eq:weak}
\end{equation}
To leading order $Q=qn_it_se^{G/v}$: the potential is flat, the whole film fills uniformly, and the charge is proportional to thickness. This is volume inversion.

\paragraph{Strong charge.} Equation \eqref{eq:ns} gives $n_s=(Q^2/8\varepsilon_s kT)(1+\cot^2\beta)$, so without approximation
\begin{equation}
G=\frac{Q}{2C_{ox}}+v\ln\frac{Q^2}{8\varepsilon_s kTn_i}+v\ln(1+\cot^2\beta).
\label{eq:strong}
\end{equation}
Because $\cot\beta=\beta/g$ and $\beta<\pi/2$, the last term lies between zero and $\pi^2v/(4g^2)$. Dropping it for $g\gg1$ leaves a relation free of $t_s$: the charge sits in two surface layers that no longer sense the film thickness. The centre potential is $V+2v\ln(2\beta L_i/t_s)$, so it stays below the ceiling
\begin{equation}
\psi_0<V+v\ln\frac{2\pi^2\varepsilon_s v}{q n_i t_s^2}.
\label{eq:ceiling}
\end{equation}

\begin{corollary}
At fixed $V$, the capacitance $C=dQ/dV_g$ obeys
\begin{equation}
\frac1C=\frac1{2C_{ox}}+\frac{t_s(1+g)}{4\varepsilon_s\beta g'},\qquad
g'=\tan\beta+\frac{\beta}{\cos^2\beta}.
\end{equation}
\end{corollary}
\begin{proof}
From \eqref{eq:implicit}, $dV_g/d\beta=2v[(1+g)/\beta+2rg']$. From \eqref{eq:Q}, $dQ/d\beta=8\varepsilon_s vg'/t_s$. Divide, and use $rt_s/(2\varepsilon_s)=1/(2C_{ox})$.
\end{proof}
For small $\beta$, $g'\simeq2\beta$ and the second term becomes $t_s/(8\varepsilon_s\beta^2)\simeq v/Q$, so $C\simeq Q/v$. For $\beta\to\pi/2$, $\beta g'\simeq g^2$ and it becomes $t_s/(4\varepsilon_s g)=2v/Q$. The capacitance then approaches $2C_{ox}$ slowly, as $1/Q$.

\section{A silicon film}

Take a 10 nm silicon film with 2 nm of SiO$_2$ on each side at 300 K, a midgap metal gate ($\Delta\phi=0$) and $V=0$. Rough material values are relative permittivities 11.7 and 3.9 and $n_i=10^{10}$ cm$^{-3}$. Then $v=25.85$ mV, $r=0.600$, $C_{ox}=1.727$ $\mu$F/cm$^2$ and $\ln(2L_i/t_s)=9.3556$. Solving \eqref{eq:implicit} by a bracketing root search gives the following.

\begin{center}
\begin{tabular}{ccccc}
$V_g$ & $\beta$ & $Q$ & $\psi_0$ & $\psi_s$\\
(V) & & ($\mu$C/cm$^2$) & (V) & (V)\\
0.3 & 0.0286 & $1.75\times10^{-4}$ & 0.300 & 0.300\\
0.4 & 0.1866 & $7.54\times10^{-3}$ & 0.397 & 0.398\\
0.5 & 0.6329 & 0.0995 & 0.460 & 0.471\\
0.6 & 0.9713 & 0.305 & 0.482 & 0.512\\
0.8 & 1.2597 & 0.840 & 0.496 & 0.557
\end{tabular}
\end{center}

At 0.8 V the left side of \eqref{eq:implicit} is 15.4727, and the terms on the right are
\begin{equation}
9.3556+0.2309+1.1840+4.7022=15.4727 .
\end{equation}
The charge scale $8\varepsilon_s v/t_s$ is 0.21425 $\mu$C/cm$^2$ and $\beta\tan\beta=3.9185$, so $Q=0.21425\times3.9185=0.840$ $\mu$C/cm$^2$, or $5.24\times10^{12}$ electrons per cm$^2$. The insulator drop is $0.840/(2\times1.727)=0.243$ V, which with $\psi_s=0.557$ V restores the gate voltage.

At 0.4 V the two linear terms in \eqref{eq:weak} are 2.2 mV for the insulator and 0.6 mV for the film, small beside $v$. At 0.8 V the densities are $n_0=2.12\times10^{18}$ and $n_s=2.27\times10^{19}$ cm$^{-3}$. The term dropped from \eqref{eq:strong} is $v\ln[n_s/(n_s-n_0)]\simeq2.5$ mV. The centre potential, 0.496 V, is already near its ceiling of 0.507 V.

Doubling the film thickness at fixed gate voltage multiplies the charge by 1.99 at 0.3 V but by 1.006 at 0.8 V, as the two limits require. The capacitance at 0.8 V is 2.89 $\mu$F/cm$^2$, against $2C_{ox}=3.45$ $\mu$F/cm$^2$.

\section{Where the result fails}

\begin{remark}[Holes and dopants]
At $V=0$ the hole-to-electron ratio is $e^{-2\psi/v}$. It is $8\times10^{-11}$ at 0.3 V but reaches one per cent when $\psi$ falls to 59.5 mV. At $G=0$, still with $V=0$, the net charge is zero, while the electron charge is $qn_it_s$, as the theorem gives. Near or below that point $Q$ must therefore not be read as the net charge or used for the gate capacitance. The electron charge itself stays accurate until the holes bend the potential: the theorem is off by 0.3\% at $G=-0.3$ V and by about 10\% at $-0.4$ V. A residual acceptor doping $N=10^{15}$ cm$^{-3}$ raises the gate voltage needed for a given weak electron charge by about $qNt_s[1/(2C_{ox})+t_s/(12\varepsilon_s)]=0.06$ mV.
\end{remark}

\begin{remark}[Degeneracy and confinement]
At 0.8 V, $n_s$ is close to the effective density of states, $2.74\times10^{19}$ cm$^{-3}$. Solving Poisson's equation by finite differences with Fermi--Dirac statistics lowers the charge by 1.2\%.

Confinement matters more. A self-consistent Schr\"odinger--Poisson solution, for a (100) film with silicon's six anisotropic valleys (longitudinal and transverse masses 0.92 and 0.19 electron masses), Fermi--Dirac occupation and impenetrable walls at the oxide, gives 0.690 $\mu$C/cm$^2$ at 0.8 V, which is 18\% below the classical value. The density then peaks 1.8 nm inside the surface, whereas the classical density peaks at the surface.

At 0.3 V the reduction is 40\%. There the well is nearly flat, with levels $E_j=j^2akT$, where $a=\pi^2\hbar^2/(2mkTt_s^2)$ and $m$ is the mass across the film. For $a\lesssim1$,
\begin{equation}
\sum_{j\ge1}e^{-aj^2}\simeq\frac12\sqrt{\frac{\pi}{a}}-\frac12 .
\end{equation}
The first term is the classical result, so each valley loses a fraction $\sqrt{a/\pi}=\lambda/(2t_s)$, where $\lambda=h/\sqrt{2\pi mkT}$ is the thermal wavelength. The walls exclude electrons from a layer of total width $\lambda/2$. In gate voltage the loss at 0.3 V is $v\ln(1/0.597)\simeq13$ mV. At 0.8 V, dividing the lost charge by the classical capacitance gives about $0.150/2.89\simeq52$ mV. This is a first estimate: restoring the charge takes about 61 mV, because confinement also lowers the capacitance, to about 2.4 $\mu$F/cm$^2$. Impenetrable walls overstate these effects. With a 3.1 eV barrier and an oxide mass of 0.4 electron masses the wave functions enter the oxide. The reductions then become 35\% at 0.3 V and 16\% at 0.8 V, the voltage shifts 11 mV and 54 mV, and the density peak moves to 1.7 nm.
\end{remark}

\begin{remark}[Length]
In weak charge a disturbance from the channel ends obeys Laplace's equation. It varies as $\cos(\kappa x)e^{-\kappa y}$ in the film, with $y$ the distance from the end, and as a sine vanishing at the gate in the oxide. Matching potential and displacement gives
\begin{equation}
\varepsilon_s\tan(\kappa t_s/2)\tan(\kappa t_{ox})=\varepsilon_{ox}.
\end{equation}
The smallest root gives a decay length $1/\kappa=6.3$ nm. A channel of 1 $\mu$m is long on this scale; one of a few decay lengths is not.
\end{remark}

\begin{remark}[Oxide and temperature]
The oxide field at 0.8 V is 1.2 MV/cm, well below a rough breakdown field of 10 MV/cm. A WKB estimate with a 3.1 eV barrier and an oxide mass of 0.4 electron masses gives a transmission of $2\times10^{-10}$. Multiplied by the one-way thermal flux at density $n_s$, this is a leakage of $2\times10^{-3}$ A/cm$^2$ per gate if the mass across the film is 0.92, or $4\times10^{-3}$ A/cm$^2$ if it is 0.19, an estimate of magnitude alone.

At 358 K, with $n_i$ scaled to $5.65\times10^{11}$ cm$^{-3}$ and the gate kept at midgap, the theorem gives 8.5 times the 300 K charge at 0.3 V, but 1.07 times at 0.8 V. The first factor is nearly proportional to the rough $n_i$ assumed: a value 6\% larger gives 8.9. Off-state estimates therefore need the operating temperature.
\end{remark}

These parameters describe a long transistor on a thin undoped silicon film. A gate metal away from midgap shifts the voltage scale rigidly through $\Delta\phi$. Of the omissions sized here for the long channel at 300 K, confinement is the largest at gate voltages of 0.3 V and 0.8 V; near $G=0$ the neglected holes change the net charge, though not the electron charge. Interface charge and short-channel coupling are not included in the charges above.
